Estimating the transport mean free path in a GaN channel

**A gas in which each collision erases the direction**

Take electrons that move freely in a plane, at a temperature so low that all states up to the Fermi energy are full and all others are empty. Let every collision send an electron off in a random direction without changing its speed, and let collisions occur at a constant rate 1/τ. An electron at the Fermi energy has speed v_F. The probability that it has not yet collided after a time t is exp(−t/τ), so its mean free flight lasts

∫₀^∞ exp(−t/τ) dt = τ.

After the first collision its mean velocity is zero. On average it therefore advances along its original direction by

l = v_F τ.

The same τ governs the mobility. A weak force F adds momentum at the rate F, and collisions remove the mean momentum m v_d at the rate m v_d/τ, where v_d is the drift velocity and m the effective mass. In a steady state the two rates balance:

F = m v_d/τ, so v_d = Fτ/m.

Let e > 0 be the size of the electron charge and ℰ that of the electric field. Then F = eℰ, directed against the field because the electron is negative. The mobility is the positive ratio

μ = v_d/ℰ = eτ/m.

Now take a definite case: a channel, that is, a thin conducting layer in a semiconductor, in which the electrons move in a plane. Its sheet density is n = 1×10¹³ cm⁻² and its mobility is μ = 2000 cm²/(V s). For the effective mass take the round model value of 0.20 free-electron masses. The relaxation time is then

τ = mμ/e = 0.227 ps.

The Fermi speed needs the Fermi wave number k_F, which the density fixes through k_F = √(2πn), as derived below:

k_F = √(6.283×10¹³ cm⁻²) = 7.93×10⁶ cm⁻¹,

v_F = ħk_F/m = 4.59×10⁷ cm/s.

The product is

l = (4.59×10⁷ cm/s)(2.27×10⁻¹³ s) ≈ 1.04×10⁻⁵ cm = 104 nm.

The mass entered twice and dropped out:

l = v_F τ = (ħk_F/m)(mμ/e) = ħk_F μ/e.

At a given mobility, a heavier electron must have a longer relaxation time, but at a given density it moves more slowly, and the two changes compensate. For a single valley and a single subband, the estimate thus needs only the density and the mobility.

Three simplifications need examination. Real collisions do not all erase the direction, the channel may be at room temperature and not cold, and the density was assumed to sit in a single subband.

**The Fermi wave number**

The channel confines electrons in one direction and leaves them free in the other two. Assume that one subband of this confined motion is occupied, that its energy is isotropic and parabolic, E = ħ²k²/(2m), and that each orbital state holds two spins. Assume also that the band has a single valley. If g_v equivalent valleys share the density, k_F becomes √(2πn/g_v), and two valleys would shorten the path of the example from 104 nm to 74 nm.

In a square of side L with periodic boundary conditions, the allowed wave vectors form a square lattice of spacing 2π/L. Each occupies an area (2π/L)². The filled disc has area πk_F², so the number of electrons is

N = 2 · πk_F²/(2π/L)² = L²k_F²/(2π).

Division by L² gives

n = k_F²/(2π), so k_F = √(2πn).

An explicit count of the lattice points in a large disc reproduces the density to better than 0.1 per cent.

The same count gives the density of states. Since k² = 2mE/ħ², the number of states per area with energy below E is k²/(2π) = mE/(πħ²). Its derivative is a constant,

g = m/(πħ²),

and the Fermi energy is

E_F = n/g = πħ²n/m.

With the model mass, E_F = 120 meV. Unlike l, this energy depends on the mass.

**Collisions that favour small angles**

Suppose now that a collision turns the velocity by an angle θ, with rate W(θ) per unit angle. Scattering to the left and to the right is equally likely, so W(−θ) = W(θ). Energy is still conserved. The total collision rate is

1/τ_q = ∫ W(θ) dθ,

with the integral over a full circle. The time τ_q is the mean time between collisions.

Follow an electron whose velocity makes an angle φ with the x axis. A collision changes cos φ to cos(φ + θ), so the mean rate of change of cos φ is

∫ W(θ)[cos(φ + θ) − cos φ] dθ
= ∫ W(θ)[cos φ cos θ − sin φ sin θ − cos φ] dθ.

The sine term vanishes because W is even and sin θ is odd. What remains is

−cos φ ∫ W(θ)(1 − cos θ) dθ = −cos φ/τ,

where the momentum relaxation time is defined by

1/τ = ∫ W(θ)(1 − cos θ) dθ = (1 − ⟨cos θ⟩)/τ_q.

Here ⟨cos θ⟩ is the average over collisions. A small turn hardly counts, and a reversal counts double.

An electron that starts along x with speed v_F therefore has mean velocity

⟨v_x(t)⟩ = v_F exp(−t/τ),

and its mean total displacement is

∫₀^∞ v_F exp(−t/τ) dt = v_F τ = l.

This is the meaning of the transport mean free path: it is the distance over which an electron keeps a memory of its direction. It coincides with the distance between collisions, v_F τ_q, when ⟨cos θ⟩ = 0. When forward scattering prevails it is longer.

A separate model shows the difference. Let W(θ) be proportional to exp(2 cos θ), and let τ_q = 0.10 ps. Then ⟨cos θ⟩ = 0.698, and the distance between collisions is 45.9 nm. The transport path is

l = 45.9 nm/(1 − 0.698) ≈ 152 nm,

more than three times as long. The corresponding mobility is 2910 cm²/(V s). These numbers illustrate the distinction and do not describe the scattering in the channel. At a given density the mobility determines l, but it does not determine τ_q.

**The mobility from the Boltzmann equation**

It remains to show that the time τ just found is also the one in the mobility. Let f be the occupation of a state, f₀ its equilibrium value, and x the direction of the force. The force shifts the occupation through k space and so changes f at the rate −(F/ħ) ∂f/∂k_x. In a steady, uniform state this change and the change due to collisions add to zero:

(F/ħ) ∂f/∂k_x = ∫ W(θ)[f(φ + θ) − f(φ)] dθ.

The exclusion principle puts factors 1 − f on the final states, but for elastic scattering with equal forward and reverse rates they cancel. With f′ the occupation of the other state,

f′(1 − f) − f(1 − f′) = f′ − f.

To first order in F, the left side can be evaluated with f₀, which depends only on energy. Since ∂E/∂k_x = ħv cos φ,

(F/ħ) ∂f₀/∂k_x = F v cos φ (df₀/dE).

Write f = f₀ + A cos φ, where A may depend on energy. The isotropic part f₀ drops out of the collision integral, and the calculation of the previous section gives −A cos φ/τ for the rest. Hence

F v cos φ (df₀/dE) = −A cos φ/τ,

A = F v τ (−df₀/dE).

The quantity −df₀/dE is positive and is concentrated near the Fermi energy in a cold gas. States far below it are full on all sides of the disc and remain so. This is why the Fermi speed enters the path.

The drift velocity follows by summing v cos φ over the occupied states. The isotropic part contributes nothing, and the angular average of cos²φ is 1/2:

n v_d = ∫ g v A ⟨cos²φ⟩ dE = F ∫ g (v²τ/2)(−df₀/dE) dE.

With v² = 2E/m and g = m/(πħ²), the factor g v²/2 equals E/(πħ²). Divide by n = mE_F/(πħ²):

v_d = (F/m) ∫ (E/E_F) τ(E) (−df₀/dE) dE.

Since μ = e v_d/F,

μ = (e/m) ∫ (E/E_F) τ(E) (−df₀/dE) dE.

At zero temperature −df₀/dE is a sharp peak of unit area at E_F, and the result is μ = eτ(E_F)/m. The balance of forces has thus been recovered, with the time that weights collisions by 1 − cos θ. Therefore

l = v_F τ = ħk_F μ/e = (ħμ/e)√(2πn)

holds for a degenerate gas in one parabolic subband with elastic scattering, whatever the angular law W.

This was tested numerically by two separate calculations on the Fermi circle. One solved the steady equation under a force and gave μ. The other followed a directed electron without a force and gave its mean displacement. The two agreed through l = ħk_F μ/e to within 0.05 per cent, for two masses and for both isotropic and forward scattering.

**The same number in Gaussian units**

The derivation used only force, momentum and energy, so the formula has the same form in Gaussian and SI units. In Gaussian units the charge is in esu and the potential in statvolts. Because one statvolt is 299.79 V, a field of one statvolt per centimetre produces a velocity 299.79 times as large as a field of one volt per centimetre:

μ = 2000 × 299.79 cm²/(statV s) = 5.996×10⁵ cm²/(statV s).

Then

l = (1.0546×10⁻²⁷ erg s)(7.927×10⁶ cm⁻¹)(5.996×10⁵ cm²/(statV s))/(4.803×10⁻¹⁰ esu)
= 1.04×10⁻⁵ cm.

The units work out because one esu times one statvolt is one erg. Inserting 2000 directly beside a charge in esu would make the path too short by a factor of about 300.

**Is a semiclassical path meaningful here?**

An electron can be treated as a particle with both a direction and a free path if its wavelength is much shorter than that path. The Fermi wavelength is

λ_F = 2π/k_F = 7.93 nm,

so l is about 13 wavelengths. Equivalently, k_F l = 82.7, which is large compared with one.

The same product sets the sheet conductivity. Insert n = k_F²/(2π) and μ = el/(ħk_F) into σ = neμ:

σ = [k_F²/(2π)] e [el/(ħk_F)] = e²k_F l/(2πħ) = (e²/h) k_F l,

where h = 2πħ. A long mean free path in units of the wavelength is thus the same thing as a sheet conductivity large compared with e²/h. For the channel, 1/σ is 312 ohm per square.

**Room temperature**

At T = 300 K the thermal energy is kT = 25.85 meV, with k here the Boltzmann constant. The ratio

E_F/kT = 4.63

is larger than one, but not very large. The gas is moderately degenerate, and electrons in a band of energies carry the current.

First find the chemical potential ζ at fixed density. Because g is constant,

n = g ∫₀^∞ dE/[exp((E − ζ)/kT) + 1] = g kT ln[1 + exp(ζ/kT)].

Since n = gE_F, this gives

exp(E_F/kT) = 1 + exp(ζ/kT),

ζ = kT ln[exp(E_F/kT) − 1].

The value is 119.4 meV, almost the same as E_F = 119.7 meV. The broadening of the occupied band matters more than the shift of its centre.

If τ does not depend on energy, the mobility is still eτ/m. Integration by parts shows it:

∫₀^∞ E(−df₀/dE) dE = [−E f₀]₀^∞ + ∫₀^∞ f₀ dE = 0 + n/g = E_F.

The boundary term vanishes at zero because of the factor E, and at infinity because f₀ falls exponentially.

The path now needs a definition, since different electrons have different ones. A simple choice averages vτ with the weight −df₀/dE, which selects electrons near the Fermi energy:

l_T = ∫ vτ(−df₀/dE) dE / ∫ (−df₀/dE) dE.

To see how the energy dependence of scattering affects it, take τ = τ₀(E/E_F)^r and define

M_p = ∫₀^∞ (E/E_F)^p (−df₀/dE) dE.

The mobility formula becomes μ = (eτ₀/m)M_(r+1). Holding μ at its given value fixes τ₀ = (mμ/e)/M_(r+1). Since v = v_F(E/E_F)^(1/2),

l_T = v_F τ₀ M_(r+1/2)/M₀ = l M_(r+1/2)/(M₀ M_(r+1)).

Numerical integration at 300 K gives

r = −1/2: l_T = 107 nm,
r = 0: l_T = 103 nm,
r = 1: l_T = 97 nm.

The case r = −1/2 has the same path at every energy, because v grows as E^(1/2) while τ falls as E^(−1/2). The case r = 1 lets fast electrons travel much farther than slow ones. For these three laws the result stays within about 7 per cent of the sharp value. At 10 K the same integrals return 104.3 nm to within 0.1 per cent for each law, as they should. The spread at 300 K depends on the definition of the average. In the mobility integral, vτ is weighted by v(−df₀/dE). An average with that weight gives l/M_(1/2) = 107 nm for all three laws.

The order of the three values can be understood from an expansion at low temperature. The weight −df₀/dE is symmetric about ζ. With x = (E − ζ)/kT, its mean square width is (kT)² times

∫ x² eˣ/(eˣ + 1)² dx = 4 ∫₀^∞ x/(eˣ + 1) dx = 4 · π²/12 = π²/3.

The first equality uses the symmetry in x and one integration by parts. Expand E^p to second order about ζ. The linear term averages to zero, and the second derivative contributes p(p − 1)/2. Apart from exponentially small terms, which include the difference between ζ and E_F,

M_p ≈ 1 + p(p − 1)(π²/6)(kT/E_F)².

For M_(r+1/2) the factor p(p − 1) is (r + 1/2)(r − 1/2) = r² − 1/4. For M_(r+1) it is (r + 1)r = r² + r. To this order M₀ = 1, so the ratio is

l_T/l ≈ 1 + (π²/6)(kT/E_F)²[(r² − 1/4) − (r² + r)]
= 1 − (π²/6)(kT/E_F)²(r + 1/4).

The correction is positive for r = −1/2 and negative for r = 0 and r = 1, as found. Its scale is (π²/6)/4.63² ≈ 0.077. For r = 0 this predicts a decrease of 1.9 per cent, against the integrated 1.5 per cent. For r = 1 it predicts about 10 per cent against the integrated 7 per cent. Two kinds of neglected terms act here: higher powers of kT/E_F and exponentially small terms. At 300 K, M₀ = 1 − exp(−E_F/kT) = 0.990, which alone raises l_T by about 1 per cent for r = 0 and r = 1 (for r = −1/2 it cancels). For r = 1 the higher powers act in the same direction and reduce the decrease to about 8 per cent. For r = 0 the next power deepens the decrease to about 2.3 per cent, and the exponentially small terms more than undo this.

**The opposite limit: a dilute gas**

If the density were so low that E_F ≪ kT, the occupation would be small and proportional to exp(−E/kT). The normalized weight would be exp(−E/kT)/kT. For constant τ,

l_T = τ ∫₀^∞ √(2E/m) exp(−E/kT) dE/kT.

Put E = kT y:

l_T = τ √(2kT/m) ∫₀^∞ y^(1/2) e^(−y) dy = (√π/2) τ √(2kT/m),

since the last integral is √π/2. With τ = mμ/e,

l_T = (μ/e) √(πmkT/2).

Here the density has disappeared and the mass has not. The cancellation of the mass in the channel therefore rests on degeneracy: the density fixes a momentum ħk_F, and the path is that momentum times μ/e. In a dilute gas the temperature fixes an energy instead, and converting energy to momentum requires the mass.

Using the thermal speed √(2kT/m) = 2.13×10⁷ cm/s for the actual channel would give

(2.13×10⁷ cm/s)(2.27×10⁻¹³ s) ≈ 48 nm.

This is too short by the factor v_F/√(2kT/m) = √(E_F/kT) = √4.63 ≈ 2.15. The exclusion principle makes the electrons that carry the current faster than the temperature alone would suggest.

**Comparison and limits of the estimate**

The quick argument and the Boltzmann equation give the same 104 nm for a cold gas. Thermal averaging with the three model laws gives 97 to 107 nm. The justified statement is thus "about 100 nm", and the third digit has no physical weight at room temperature.

A further reservation concerns the scattering itself. In a polar semiconductor at room temperature, optical phonons can contribute strongly, and they exchange energy with the electrons. The collision integral then links different energies, and a single elastic τ(E) need not exist. One can still define a length by ħk_F μ/e. It measures the momentum relaxation implied by the mobility, but the three power laws above are elastic models and do not bound the effect of inelastic scattering.

If a second subband holds part of the density, the first has a smaller k_F than √(2πn), and each subband may have its own mobility. The single-subband formula then gives only an overall scale. The example is near this limit unless the confinement is tight. In a Hartree model of a single heterojunction with the model mass and a relative permittivity of 9.5, the subband spacing is about 120 meV, as large as E_F. At 300 K about 13 per cent of the electrons then lie in higher subbands, which lowers k_F of the first by about 7 per cent.

The estimate also assumes a weak field. The shift of the electron disc must be small, which requires v_d ≪ v_F, or

ℰ ≪ v_F/μ = (4.59×10⁷ cm/s)/(2000 cm²/(V s)) ≈ 2.3×10⁴ V/cm.

This value uses the model mass. The condition is necessary but not sufficient, because the field may heat the electrons before the drift becomes comparable with v_F.

At fixed mobility, l grows as √n, so doubling the density lengthens the path by a factor of 1.41. It is proportional to μ, so halving the mobility halves it. If a gate changes the density, the mobility will generally change too, and both factors must be included.

The length matters when it is compared with the device. In a channel many times longer than 100 nm, an electron loses its direction repeatedly, and a local mobility describes weak-field transport in its interior. The approach to this limit is slow: for isotropic elastic scattering between ideal contacts, the two-terminal conductance is below the local-mobility value by about the factor L/(L + πl/2), which is 0.75 for a length L of 500 nm and 0.86 for 1 µm. In a region of 100 nm or less, and at a bias well below the 0.23 V that the weak-field limit allows across 100 nm, many electrons cross before their direction is lost. At larger bias the electrons are heated, and the weak-field path no longer applies. The current then depends on the contacts and on the field along the whole crossing, and the long-channel mobility no longer suffices to describe it. The full set of values is in the numerical output below.

Values computed for the example and the checks

```
Sheet density n = 1.000e+13 cm^-2
Mobility mu = 2000 cm^2/(V s)
Model effective mass = 0.20 electron masses
Temperature = 300 K
Counted density / n = 0.99994
Fermi wave number k_F = 7.9267e+06 cm^-1
Fermi wavelength = 7.93 nm
Relaxation time tau = 0.2274 ps
Fermi velocity v_F = 4.588e+07 cm/s
Transport mean free path l = 104.3 nm
Product k_F l = 82.7 (no unit)
Sheet resistance = 312.1 ohm per square
Gaussian: hbar = 1.0546e-27 erg s
Gaussian: e = 4.8032e-10 esu
Gaussian: one statvolt = 299.79 V
Gaussian: mobility = 5.9958e+05 cm^2/(statV s)
Gaussian: l = 1.0435e-05 cm
Fermi energy E_F = 119.7 meV
Thermal energy kT = 25.85 meV
Ratio E_F/kT = 4.63 (no unit)
Chemical potential at 300 K = 119.4 meV
Thermal path, tau ~ E^(-0.5) = 107.0 nm
Thermal path, tau ~ E^(0.0) = 102.8 nm
Thermal path, tau ~ E^(1.0) = 97.0 nm
Classical thermal speed = 2.132e+07 cm/s
Path from classical speed = 48.5 nm
Forward-scattering illustration (separate model):
  time between collisions = 0.10 ps
  mean cosine of angle = 0.6978 (no unit)
  distance between collisions = 45.9 nm
  transport mean free path = 151.8 nm
  mobility = 2910 cm^2/(V s)
```
